# False Layer Distances in the Fourier Transform of Normalised X-ray Reflectivity: test program

```python
"""Autocorrelation of a film's density gradient from X-ray reflectivity.

Result under test: F(q) = R/R_Fresnel is, for weak scattering, the power
spectrum of the density gradient divided by substrate density squared.  Its
cosine transform p(s) has peaks at interface distances s.  Missing low and
high q create further extrema which are not distances in the film.
Symbols: q momentum transfer (1/nm), s distance (nm), p in 1/nm,
steps = density jumps (electrons/nm^3), depths and widths of interfaces (nm).
Synthetic data come from a sliced solution of the wave equation.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from scipy.special import ndtr

r_e = physical_constants["classical electron radius"][0] * 1e9
wavelength = 0.154
refraction = 16 * np.pi * r_e
steps = np.array([520.0, -140.0, 320.0])
depths = np.array([0.0, 6.0, 30.0])
widths = np.array([0.3, 0.4, 0.2])
substrate = steps.sum()
film_density = (520.0 * 6 + 380.0 * 24) / 30
h = 0.02
s_grid = np.arange(0, 40.001, 0.02)


def q_of(two_theta):
    return 4 * np.pi / wavelength * np.sin(np.radians(two_theta) / 2)


def exact_ratio(q, jumps, z0, sig, scale=1.0, attenuation_length=None):
    """Sliced wave solution divided by the sharp, lossless substrate result."""
    middle = np.arange(-2.5 + h / 2, 32.5, h)
    profile = sum(j * ndtr((middle - z) / w)
                  for j, z, w in zip(jumps, z0, sig))
    total = jumps.sum()
    rho = scale * np.concatenate(([0.0], profile, [total]))
    c = complex(refraction)
    if attenuation_length is not None:
        c -= 1j * 4 * (2 * np.pi / wavelength) / attenuation_length / total
    below = np.sqrt(q**2 - c * rho[-1] + 0j)
    ratio = np.zeros(len(q), complex)
    for j in range(len(rho) - 2, -1, -1):
        here = np.sqrt(q**2 - c * rho[j] + 0j)
        fresnel = c * (rho[j + 1] - rho[j]) / (here + below)**2
        wave = ratio * np.exp(1j * below * h)
        ratio = (fresnel + wave) / (1 + fresnel * wave)
        below = here
    return np.abs(ratio)**2 / bare_substrate(q, scale * total)


def bare_substrate(q, density):
    inside = np.sqrt(q**2 - refraction * density + 0j)
    return np.abs((q - inside) / (q + inside))**2


def weak_ratio(q):
    amplitude = sum(j * np.exp(1j * q * z - q**2 * w**2 / 2)
                    for j, z, w in zip(steps, depths, widths))
    return np.abs(amplitude)**2 / substrate**2


def transform(q, data, s, taper=False):
    weight = np.zeros(len(q))
    weight[:-1] += np.diff(q) / 2
    weight[1:] += np.diff(q) / 2
    if taper:
        weight *= (1 + np.cos(np.pi * q / q[-1])) / 2
    return np.cos(np.outer(np.atleast_1d(s), q)) @ (data * weight) / np.pi


def locate(s, p, low, high, sign):
    """Largest signed value in a range, refined by a parabola."""
    inside = np.where((s >= low) & (s <= high))[0]
    i = inside[np.argmax(sign * p[inside])]
    i = min(max(i, 1), len(s) - 2)
    a, b, c = p[i - 1:i + 2]
    curve = a - 2 * b + c
    shift = 0.0 if curve == 0 else np.clip((a - c) / (2 * curve), -1, 1)
    return s[i] + shift * (s[1] - s[0]), b - (a - c) * shift / 4


def film_q(q, density=film_density):
    return np.sqrt(q**2 - refraction * density)


def pursue(q, data, count):
    """Fit trend plus cosines; return candidates, leftover and peak areas."""
    top = q[-1]
    x = (q / top)**2
    columns = [np.ones(len(q)), x, x**2]
    found = []
    for k in range(count + 1):
        matrix = np.column_stack(columns)
        coefficient = np.linalg.lstsq(matrix, data, rcond=None)[0]
        p = transform(q, data - matrix @ coefficient, s_grid, True)
        allowed = s_grid >= 2 * np.pi / top
        i = np.argmax(np.abs(p) * allowed)
        found.append(locate(s_grid, p, s_grid[i], s_grid[i], np.sign(p[i])))
        if k < count:
            c = np.cos(q * found[-1][0])
            columns += [c, x * c, x**2 * c,
                        q / top * np.sin(q * found[-1][0])]
    return found, coefficient[3::4] / 2


# Synthetic scans.
angle_long = np.arange(0.60, 7.0001, 0.01)
q_long = q_of(angle_long)
short = angle_long < 4.0001
F_long = exact_ratio(q_long, steps, depths, widths)
q_short, F_short = q_long[short], F_long[short]
k_long, k_short = film_q(q_long), film_q(q_short)
q0, Q = k_short[0], k_short[-1]

# Weak scattering is the first-order limit of the wave solution.
errors = [np.max(np.abs(exact_ratio(q_long, steps, depths, widths, f)
                        - weak_ratio(q_long))) for f in (0.04, 0.004)]
assert 0.08 < errors[1] / errors[0] < 0.12

# Direct autocorrelation against spectrum, missing parts and convolution.
z = np.arange(-2.5, 32.5001, h)
gradient = sum(j * np.exp(-(z - a)**2 / (2 * w**2)) / (w * np.sqrt(2 * np.pi))
               for j, a, w in zip(steps, depths, widths))
direct = np.correlate(gradient, gradient, "full") * h / substrate**2
lag = np.arange(-len(z) + 1, len(z)) * h
points = np.array([1.6, 6.0, 11.0, 24.0, 30.0])
direct_points = direct[np.rint(points / h).astype(int) + len(z) - 1]
low_q = np.linspace(0, q0, 5001)
mid_q = np.linspace(q0, Q, 10001)
high_q = np.linspace(Q, 25, 40001)
measured = transform(mid_q, weak_ratio(mid_q), points)
gap = transform(low_q, weak_ratio(low_q), points)
cut = transform(high_q, weak_ratio(high_q), points)
assert np.max(np.abs(measured + gap + cut - direct_points)) < 1e-5
distance = points[:, None] - lag
kernel = (Q * np.sinc(Q * distance / np.pi)
          - q0 * np.sinc(q0 * distance / np.pi)) / np.pi
assert np.max(np.abs(kernel @ direct * h - measured)) < 1e-5
pair_sum = np.zeros(len(lag))
for i in range(3):
    for j in range(3):
        v = widths[i]**2 + widths[j]**2
        pair_sum += (steps[i] * steps[j] / substrate**2
                     * np.exp(-(lag - depths[i] + depths[j])**2 / (2 * v))
                     / np.sqrt(2 * np.pi * v))
assert np.max(np.abs(pair_sum - direct)) < 1e-5

# Side lobes of a sharp peak, without and with taper.
root = brentq(lambda x: np.tan(x) - x, 4.4, 4.6)
unit_q = np.linspace(0, 1, 3001)
u = np.arange(0, 16, 0.01)
plain = transform(unit_q, np.ones(3001), u)
smooth = transform(unit_q, np.ones(3001), u, True)
lobe, lobe_height = locate(u, plain, 2, 7, -1)
_, taper_height = locate(u, smooth, 2 * np.pi, 12, -1)
assert abs(lobe - root) < 1e-3
assert abs(taper_height / smooth[0]) < 0.03

# Ripple left by the high-angle cut of the smooth self terms.
def self_terms(q):
    return sum(j**2 * np.exp(-q**2 * w**2)
               for j, w in zip(steps, widths)) / substrate**2


slope = sum(-2 * Q * w**2 * j**2 * np.exp(-Q**2 * w**2)
            for j, w in zip(steps, widths)) / substrate**2
t = np.linspace(3, 6, 31)
ripple = -transform(high_q, self_terms(high_q), t)
ripple_law = (self_terms(Q) * np.sin(Q * t) / t
              + slope * np.cos(Q * t) / t**2) / np.pi
assert np.max(np.abs(ripple - ripple_law)) < 0.02 * self_terms(Q) / (3 * np.pi)

# False and true extrema in the two raw transforms.
raw_short = transform(k_short, F_short, s_grid)
raw_long = transform(k_long, F_long, s_grid)
false_short = locate(s_grid, raw_short, 0.8, 4, -1)
false_long = locate(s_grid, raw_long, 0.8, 4, -1)
true_short = [locate(s_grid, raw_short, d - 1, d + 1, sign)
              for d, sign in ((6, -1), (24, -1), (30, 1))]
true_long = [locate(s_grid, raw_long, d - 1, d + 1, sign)
             for d, sign in ((6, -1), (24, -1), (30, 1))]
assert abs(false_short[1]) > abs(true_short[1][1])
# The same (first) lobe is followed; the deepest dip may be another lobe.
first_short, first_long = [
    locate(s_grid, p, np.pi / top, 2.5 * np.pi / top, -1)
    for p, top in ((raw_short, Q), (raw_long, k_long[-1]))]
assert first_short[0] - first_long[0] > 0.2
long_at_short_dip = transform(k_long, F_long, false_short[0])[0]
assert abs(true_short[2][0] - true_long[2][0]) < 0.1
gap_part = -transform(low_q, weak_ratio(low_q), false_short[0])[0]
cut_part = -transform(high_q, weak_ratio(high_q), false_short[0])[0]

# A taper leaves the hump caused by missing low angles.
tapered = transform(k_long, weak_ratio(k_long), s_grid, True)
hump = locate(s_grid, tapered, 8, 18, 1)
whole_q = np.linspace(0, k_long[-1], 10001)
filled = transform(whole_q, weak_ratio(whole_q), hump[0], True)[0]
assert hump[1] > 0 and abs(filled) < 0.2 * hump[1]
tapered_data = transform(k_long, F_long, s_grid, True)
hump_data = np.interp(hump[0], s_grid, tapered_data)

# Refraction shifts the cosine peak.
uncorrected = locate(s_grid, transform(q_short, F_short, s_grid), 29, 31, 1)[0]
assert abs(true_short[2][0] - 30) < 0.1 and uncorrected < 29.9
wrong_density = locate(s_grid, transform(film_q(q_short, 1.1 * film_density),
                                         F_short, s_grid), 29, 31, 1)[0]

# Residual search on the film and on a control without the skin.
found, areas = pursue(k_long, F_long, 3)
order = np.argsort([f[0] for f in found[:3]])
positions = np.array([found[i][0] for i in order])
assert np.max(np.abs(positions - [6, 24, 30])) < 0.3
assert np.all(np.sign(areas[order]) == [-1, -1, 1])
assert abs(found[3][1]) < 0.5 * min(abs(f[1]) for f in found[:3])
found_short, _ = pursue(k_short, F_short, 3)
F_control = exact_ratio(q_long, np.array([380.0, 320.0]),
                        np.array([0.0, 30.0]), np.array([0.3, 0.2]))
k_control = film_q(q_long, 380.0)
control_raw = transform(k_control[short], F_control[short], s_grid)
control_false = locate(s_grid, control_raw, 0.8, 4, -1)
control, _ = pursue(k_control, F_control, 1)
assert abs(control[0][0] - 30) < 0.2
assert abs(control[1][1] / control[0][1]) < 0.15

# Coarse sampling, angular blur and the mirrored gradient.
coarse_step = 0.14
coarse_q = coarse_step * np.arange(3, 36)
image = locate(s_grid, transform(coarse_q, weak_ratio(coarse_q), s_grid),
               13, 17, 1)[0]
assert abs(image - (2 * np.pi / coarse_step - 30)) < 0.1
blur = 4 * np.pi / wavelength * np.radians(0.005)
nodes, node_weights = np.polynomial.hermite_e.hermegauss(9)
blurred = sum(w * weak_ratio(q_long + blur * x)
              for x, w in zip(nodes, node_weights)) / node_weights.sum()
blur_factor = (transform(q_long, blurred, 30.0)[0]
               / transform(q_long, weak_ratio(q_long), 30.0)[0])
assert abs(blur_factor - np.exp(-(30 * blur)**2 / 2)) < 0.01
mirror = sum(j * np.exp(-(z - 30 + a)**2 / (2 * w**2))
             / (w * np.sqrt(2 * np.pi))
             for j, a, w in zip(steps, depths, widths))
mirror_direct = np.correlate(mirror, mirror, "full") * h / substrate**2
assert np.max(np.abs(mirror_direct - direct)) < 1e-9
F_mirror = exact_ratio(q_long, steps[::-1], 30 - depths[::-1], widths[::-1])
mirror_difference = np.max(np.abs(F_mirror - F_long))
assert mirror_difference > 0.01

# Sizes of neglected absorption and counting noise.
F_absorb = exact_ratio(q_long, steps, depths, widths, 1.0, 70000.0)
absorbed = transform(k_long, F_absorb, 30.0, True)[0]
lossless = transform(k_long, F_long, 30.0, True)[0]
bare = bare_substrate(q_long, substrate)
counts = np.random.default_rng(4).poisson(1e8 * F_long * bare)
noise = transform(k_long, counts / (1e8 * bare) - F_long, s_grid, True)

print(f"Wavelength: {wavelength:.3f} nm")
print("Density steps:", steps, "electrons/nm^3")
print("Interface depths:", depths, "nm; widths:", widths, "nm")
print(f"Mean film density: {film_density:.0f} electrons/nm^3")
print(f"Silicon critical q: {np.sqrt(refraction * substrate):.4f} 1/nm")
print(f"q at 2theta 0.6, 4, 7 deg: {q_long[0]:.3f}, {q_short[-1]:.3f}, "
      f"{q_long[-1]:.3f} 1/nm")
print(f"Film q at same angles: {q0:.3f}, {Q:.3f}, {k_long[-1]:.3f} 1/nm")
print(f"R at 0.6, 4, 7 deg: {F_long[0] * bare[0]:.2e}, "
      f"{F_short[-1] * bare[short][-1]:.2e}, {F_long[-1] * bare[-1]:.2e}")
print(f"Weak-limit max error, density x0.04, x0.004: "
      f"{errors[0]:.5f}, {errors[1]:.5f}")
print(f"Full-density max error of weak F: "
      f"{np.max(np.abs(F_long - weak_ratio(q_long))):.3f}")
print(f"Sharp-peak first lobe: Qs = {root:.4f}, "
      f"relative height {lobe_height / plain[0]:.4f}")
print(f"Half-Hann first lobe relative height: {taper_height / smooth[0]:.4f}")
for name, false, first, true in (
        ("4 deg", false_short, first_short, true_short),
        ("7 deg", false_long, first_long, true_long)):
    print(f"Raw {name} deepest false dip: {false[0]:.3f} nm, "
          f"{false[1]:.4f} 1/nm")
    print(f"Raw {name} first false dip: {first[0]:.3f} nm, "
          f"{first[1]:.4f} 1/nm")
    for peak in true:
        print(f"Raw {name} true peak: {peak[0]:.3f} nm, {peak[1]:.4f} 1/nm")
print(f"Raw 7 deg transform at deepest 4 deg false dip: "
      f"{long_at_short_dip:.4f} 1/nm")
print(f"Weak-model gap and cut parts at deepest 4 deg false dip: "
      f"{gap_part:.4f}, {cut_part:.4f} 1/nm")
print(f"Tapered false hump, weak model: {hump[0]:.2f} nm, {hump[1]:.4f} 1/nm")
print(f"Same point: low q filled {filled:.5f}, wave data {hump_data:.4f} 1/nm")
print(f"30 nm peak without refraction correction: {uncorrected:.3f} nm")
print(f"30 nm peak with film density 10% too high: {wrong_density:.3f} nm")
for i in range(3):
    print(f"Residual search 7 deg: {found[i][0]:.3f} nm, "
          f"height {found[i][1]:.4f} 1/nm, area {areas[i]:.4f}")
print(f"Leftover 7 deg: {found[3][0]:.2f} nm, {found[3][1]:.4f} 1/nm")
print("True areas at 6, 24, 30 nm:",
      np.round(np.array([steps[0] * steps[1], steps[1] * steps[2],
                         steps[0] * steps[2]]) / substrate**2, 4))
for i, f in enumerate(found_short):
    print(f"Residual search 4 deg, candidate {i + 1}: "
          f"{f[0]:.3f} nm, {f[1]:.4f} 1/nm")
print(f"No-skin control, raw 4 deg false dip: {control_false[0]:.3f} nm, "
      f"{control_false[1]:.4f} 1/nm")
print(f"No-skin control, 7 deg search: {control[0][0]:.3f} nm, "
      f"{control[0][1]:.4f} 1/nm")
print(f"No-skin control leftover: {control[1][0]:.2f} nm, "
      f"{control[1][1]:.4f} 1/nm")
print(f"q step {coarse_step:.2f} 1/nm: image of 30 nm at {image:.3f} nm")
print(f"Angular blur 0.005 deg rms in theta: 30 nm factor {blur_factor:.4f}")
print("Mirror-film densities:", np.cumsum(steps[::-1]), "electrons/nm^3")
print(f"Mirror film: max change of wave-solution F {mirror_difference:.3f}")
print(f"Absorption (rough 70 um length in Si): 30 nm peak change "
      f"{100 * (absorbed / lossless - 1):.2f} %")
print(f"Noise for 1e8 incident counts/point: rms {noise.std():.5f} 1/nm")
print(f"Footprint of 0.1 mm beam at 2theta 0.6 deg: "
      f"{0.1 / np.sin(np.radians(0.3)):.1f} mm")
print("PASS")
```

Running it gives:

```
Wavelength: 0.154 nm
Density steps: [ 520. -140.  320.] electrons/nm^3
Interface depths: [ 0.  6. 30.] nm; widths: [0.3 0.4 0.2] nm
Mean film density: 408 electrons/nm^3
Silicon critical q: 0.3149 1/nm
q at 2theta 0.6, 4, 7 deg: 0.427, 2.848, 4.982 1/nm
Film q at same angles: 0.353, 2.838, 4.976 1/nm
R at 0.6, 4, 7 deg: 2.93e-02, 2.80e-07, 1.29e-07
Weak-limit max error, density x0.04, x0.004: 0.05699, 0.00567
Full-density max error of weak F: 1.259
Sharp-peak first lobe: Qs = 4.4934, relative height -0.2172
Half-Hann first lobe relative height: -0.0267
Raw 4 deg deepest false dip: 1.668 nm, -0.1423 1/nm
Raw 4 deg first false dip: 1.668 nm, -0.1423 1/nm
Raw 4 deg true peak: 6.002 nm, -0.1503 1/nm
Raw 4 deg true peak: 23.972 nm, -0.0983 1/nm
Raw 4 deg true peak: 29.986 nm, 0.2396 1/nm
Raw 7 deg deepest false dip: 2.244 nm, -0.0801 1/nm
Raw 7 deg first false dip: 1.143 nm, -0.0798 1/nm
Raw 7 deg true peak: 5.989 nm, -0.1513 1/nm
Raw 7 deg true peak: 23.993 nm, -0.1023 1/nm
Raw 7 deg true peak: 29.999 nm, 0.3249 1/nm
Raw 7 deg transform at deepest 4 deg false dip: -0.0386 1/nm
Weak-model gap and cut parts at deepest 4 deg false dip: -0.0641, -0.0788 1/nm
Tapered false hump, weak model: 13.78 nm, 0.0240 1/nm
Same point: low q filled 0.00000, wave data 0.0226 1/nm
30 nm peak without refraction correction: 29.682 nm
30 nm peak with film density 10% too high: 30.020 nm
Residual search 7 deg: 29.998 nm, height 0.1933 1/nm, area 0.3441
Residual search 7 deg: 5.989 nm, height -0.0712 1/nm, area -0.1403
Residual search 7 deg: 24.019 nm, height -0.0481 1/nm, area -0.0956
Leftover 7 deg: 1.42 nm, 0.0038 1/nm
True areas at 6, 24, 30 nm: [-0.1486 -0.0914  0.3396]
Residual search 4 deg, candidate 1: 29.992 nm, 0.1121 1/nm
Residual search 4 deg, candidate 2: 6.004 nm, -0.0405 1/nm
Residual search 4 deg, candidate 3: 24.031 nm, -0.0278 1/nm
Residual search 4 deg, candidate 4: 8.546 nm, 0.0015 1/nm
No-skin control, raw 4 deg false dip: 1.677 nm, -0.1051 1/nm
No-skin control, 7 deg search: 30.001 nm, 0.1352 1/nm
No-skin control leftover: 1.37 nm, 0.0016 1/nm
q step 0.14 1/nm: image of 30 nm at 14.874 nm
Angular blur 0.005 deg rms in theta: 30 nm factor 0.9772
Mirror-film densities: [320. 180. 700.] electrons/nm^3
Mirror film: max change of wave-solution F 0.484
Absorption (rough 70 um length in Si): 30 nm peak change -2.04 %
Noise for 1e8 incident counts/point: rms 0.00022 1/nm
Footprint of 0.1 mm beam at 2theta 0.6 deg: 19.1 mm
PASS
```
